# Why charge fluctuations in a conducting electrolyte obey the Stillinger–Lovett condition: verification in Python

```python
# Result under test: in a classical conducting electrolyte the charge structure
# factor S(k) = <|sum_j z_j exp(-i k.r_j)|^2> / sum_j z_j^2 obeys
#     S(k) -> k^2 / kD^2   as k -> 0,   kD^2 = 4 pi lB sum_j z_j^2 / V,
# where lB = e^2/(4 pi eps kB T) is the Bjerrum length and 1/kD the Debye length.
# q(k) = kD^2 S(k)/k^2 is the fraction of an external charge wave that the ions
# cancel. As k -> 0 it tends to 1 for a conductor and to 1 - 1/eps_ion for ions
# bound in neutral pairs.
# Method: Monte Carlo of many periodic boxes at once, ions on a fine grid,
# energies in kB T, lengths in nm. Nothing in the simulation assumes the result.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(20241)
temperature, eps_solvent, molarity, diameter = 298.15, 78.4, 1.0, 0.40
tether_length = 0.60
n_ions, n_boxes, G = 64, 160, 64
kT = sc.k * temperature
lB = sc.e**2 / (4*np.pi*sc.epsilon_0*eps_solvent*kT) * 1e9
density = 2 * molarity * 1e3 * sc.N_A * 1e-27          # all ions, per nm^3
volume = n_ions / density
box = volume**(1/3)
h = box / G

# A grid position is packed into one integer: 6 bits per axis plus a guard bit,
# so that one subtraction gives all three periodic differences.
MASK = 63 | (63 << 7) | (63 << 14)
GUARD = (1 << 6) | (1 << 13) | (1 << 20)
SPECIES = 1 << 21


def pack(x, y, z):
    return x | (y << 7) | (z << 14)


grid = np.arange(G)
X, Y, Z = np.meshgrid(grid, grid, grid, indexing="ij")
cell_code = pack(X, Y, Z).ravel()
r2 = h**2 * sum((((c + 32) & 63) - 32)**2 for c in (X, Y, Z))

# Periodic Coulomb energy of two unit charges. The charges are smeared over a
# width far below the ion diameter, which leaves 1/r intact outside the core.
smear = 0.08
kaxis = 2*np.pi*np.fft.fftfreq(G, h)
k2 = (kaxis[:, None, None]**2 + kaxis[None, :, None]**2
      + kaxis[None, None, :]**2)
k2[0, 0, 0] = 1.0
vk = 4*np.pi*lB/k2 * np.exp(-k2*smear**2/2)
vk[0, 0, 0] = 0.0
coulomb = np.fft.ifftn(vk).real / h**3
ra, rb = 8*h, 14*h
expected = lB*(1/ra - 1/rb) + 2*np.pi*lB*(ra**2 - rb**2)/(3*volume)
assert abs(coulomb[8, 0, 0] - coulomb[14, 0, 0] - expected) < 0.01

CORE = 1e4                                              # overlap penalty
core = np.where(r2 < diameter**2, CORE, 0.0)
bond = np.zeros(1 << 20, bool)
bond[cell_code] = (r2 <= tether_length**2).ravel()
reach = int(tether_length / h)

vectors = [v for v in itertools.product(range(-2, 3), repeat=3)
           if v > (0, 0, 0) and sum(c*c for c in v) <= 6]
shell_of = np.array([sum(c*c for c in v) for v in vectors])
shells = np.arange(1, 7)
multiplicity = np.array([(shell_of == s).sum() for s in shells])
k2_shell = shells * (2*np.pi/box)**2
x_wave = vectors.index((1, 0, 0))
wave = np.exp(-2j*np.pi*grid/G).astype(np.complex64)
cos_x = np.cos(2*np.pi*grid/G)


def simulate(charge, count, sweeps, settle, scale=1.0, tether=False, field=0.0):
    """Metropolis sampling; returns rho_k samples and squared box dipoles."""
    n = sum(count)
    species = np.repeat([0, 1], count)
    z = np.array(charge)[species]
    tag = species * SPECIES
    tables = []
    for a in (0, 1):
        t = np.zeros(1 << 22, np.float32)
        for b in (0, 1):
            pair = scale*charge[a]*charge[b]*coulomb + core
            t[cell_code + b*SPECIES] = pair.ravel()
        tables.append(t)
    site = pack(*rng.integers(0, G, (3, n, n_boxes)))
    if tether:
        site[n//2:] = (site[:n//2] + 8) & MASK
    site = site + tag[:, None]

    def energy(p, i):
        w = tables[species[i]].take((site - (p - GUARD)) & (MASK | SPECIES))
        w[i] = 0.0
        return w.sum(0)

    rho, dipole2, worst = [], [], 0.0
    for sweep in range(sweeps):
        if tether:
            shift = rng.integers(-reach, reach + 1, (3, n, n_boxes)) & 63
        elif sweep % 2:
            shift = rng.integers(-5, 6, (3, n, n_boxes)) & 63
        else:
            shift = rng.integers(0, G, (3, n, n_boxes))
        shift = pack(*shift)
        luck = rng.exponential(size=(n, n_boxes))
        for i in range(n):
            old = site[i] & MASK
            # a tethered ion is re-placed uniformly in a cube about its partner
            start = site[(i + n//2) % n] & MASK if tether else old
            new = (start + shift[i]) & MASK
            e_old = energy(old, i)
            cost = energy(new, i) - e_old
            if field:
                cost = cost + field*z[i]*(cos_x[new & 63] - cos_x[old & 63])
            accept = cost < luck[i]
            if tether:
                accept &= bond[(start - (new - GUARD)) & MASK]
            site[i] = np.where(accept, new, old) + tag[i]
            if sweep >= settle:
                worst = max(worst, float(e_old.max()))
        if sweep >= settle and sweep % 2 == 0:
            digit = [(site >> s) & 63 for s in (0, 7, 14)]
            ph = [{m: wave[(m*d) & 63] for m in range(-2, 3)} for d in digit]
            zc = z[:, None].astype(np.float32)
            px = {m: zc*ph[0][m] for m in ph[0]}
            rho.append([(px[a]*ph[1][b]*ph[2][c]).sum(0)
                        for a, b, c in vectors])
            if tether:
                d2 = 0.0
                for d in digit:
                    arm = ((d[:n//2] - d[n//2:] + 32) & 63) - 32
                    d2 = d2 + (h*arm.sum(0))**2
                dipole2.append(d2)
    assert worst < CORE/2                               # no overlaps remain
    return np.array(rho), np.array(dipole2)


def shell_factor(rho, z2sum):
    s = (np.abs(rho)**2).mean(0) / z2sum
    return np.array([s[shell_of == m].mean(0) for m in shells])


def limit_q(s_shell, kD2, order=2, last=6):
    """Extrapolate q(k) to k = 0 through a polynomial for 1/q in k^2."""
    x = k2_shell[:last]/kD2
    y = x/s_shell[:last]
    fit = np.polyfit(x, y, order, w=np.sqrt(multiplicity[:last])/y)
    return 1/fit[-1]


def jackknife(s_boxes, function, blocks=16):
    groups = np.array_split(np.arange(n_boxes), blocks)
    vals = np.array([function(np.delete(s_boxes, g, axis=1).mean(1))
                     for g in groups])
    err = np.sqrt((blocks - 1)/blocks*((vals - vals.mean())**2).sum())
    return function(s_boxes.mean(1)), err


half = n_ions//2
kD2 = 4*np.pi*lB*density
debye = 1/np.sqrt(kD2)

# Uncharged control: neutrality of the box alone does not make S small.
rho, _ = simulate((1, -1), (half, half), 40, 10, scale=0.0)
s_uncharged = shell_factor(rho, n_ions).mean(1)
mean_uncharged = np.average(s_uncharged, weights=multiplicity)
assert abs(mean_uncharged - 1) < 0.03

# Free 1:1 ions.
rho, _ = simulate((1, -1), (half, half), 160, 30)
s_free_boxes = shell_factor(rho, n_ions)
s_free = s_free_boxes.mean(1)
q_free, err_free = jackknife(s_free_boxes, lambda s: limit_q(s, kD2))
q_free_alt = limit_q(s_free, kD2, order=1, last=4)
# 0.01 allows for the truncated fit and the finite number of ions
assert err_free < 0.04 and abs(q_free - 1) < 4*err_free + 0.01

# Free 2:1 ions in the same box: stronger coupling, other valence.
count21 = (21, 42)
z2_21 = 4*count21[0] + count21[1]
kD2_21 = 4*np.pi*lB*z2_21/volume
rho, _ = simulate((2, -1), count21, 160, 30)
s21_boxes = shell_factor(rho, z2_21)
q_21, err_21 = jackknife(s21_boxes, lambda s: limit_q(s, kD2_21))
assert err_21 < 0.04 and abs(q_21 - 1) < 4*err_21 + 0.01

# The 1:1 ions tethered in neutral pairs: an insulator.
rho, dip2 = simulate((1, -1), (half, half), 110, 30, tether=True)
s_bound_boxes = shell_factor(rho, n_ions)
s_bound = s_bound_boxes.mean(1)
q_bound, err_bound = jackknife(s_bound_boxes, lambda s: limit_q(s, kD2))
eps_boxes = 1 + 4*np.pi*lB*dip2.mean(0)/(3*volume)
eps_ion = eps_boxes.mean()
eps_err = eps_boxes.std(ddof=1)/np.sqrt(n_boxes)
q_dipole = 1 - 1/eps_ion
err_pair = np.hypot(err_bound, eps_err/eps_ion**2)
assert abs(q_bound - q_dipole) < 4*err_pair + 0.01
assert q_bound + 4*err_bound < 0.7

# Non-Coulomb part of the cost of a charge wave: bounded only for free ions.
A_free = 1/s_free - kD2/k2_shell
A_bound = 1/s_bound - kD2/k2_shell
assert np.all(np.abs(A_free) < 2)
assert A_bound[0]/A_bound[3] > 2.5

# An imposed external charge wave, and the charge that the ions set against it.
amplitude = 0.8                                         # e*phi in kB T
rho, _ = simulate((1, -1), (half, half), 70, 20, field=amplitude)
induced = 2*rho[:, x_wave].real.mean(0)/volume          # per box, e/nm^3
external = amplitude*k2_shell[0]/(4*np.pi*lB)           # e/nm^3
ratio = -induced.mean()/external
ratio_err = induced.std(ddof=1)/np.sqrt(n_boxes)/external
q1_boxes = s_free_boxes[0]*kD2/k2_shell[0]
q1, q1_err = q1_boxes.mean(), q1_boxes.std(ddof=1)/np.sqrt(n_boxes)
assert ratio_err < 0.05
assert abs(ratio - q1) < 4*np.hypot(ratio_err, q1_err)

# Real space: k^2 coefficient = -(second moment of the cloud)/6, for any shape.
def radial(f):
    return quad(lambda r: 4*np.pi*r*r*f(r), 0, 30, limit=400,
                epsabs=1e-12, epsrel=1e-11)[0]


def wavy(r):
    return np.exp(-2*r)*np.cos(1.5*r)/r if r > 0 else 0.0


norm = -1/radial(wavy)
moment = norm*radial(lambda r: r*r*wavy(r))
ks = 0.02
s_small = 1 + norm*radial(lambda r: wavy(r)*np.sinc(ks*r/np.pi))
assert abs(s_small/ks**2 + moment/6) < 1e-3*abs(moment/6)


def debye_cloud(r):
    return -kD2*np.exp(-r/debye)/(4*np.pi*r) if r > 0 else 0.0


assert abs(radial(debye_cloud) + 1) < 1e-7
debye_moment = radial(lambda r: r*r*debye_cloud(r))
assert abs(debye_moment + 6*debye**2) < 1e-7

# Size of neglected effects. Rough inputs: permittivity lost per mol/L of salt,
# and ion masses in u. The vacuum plasma frequency gives an upper bound for the
# quantum effect on the model's ions; the charges of the water are not covered.
decrement, masses = 12.0, (23.0, 35.0)
eps_salty = eps_solvent - decrement*molarity
debye_change = np.sqrt(eps_salty/eps_solvent) - 1
omega2 = sum(density/2*1e27*sc.e**2/(sc.epsilon_0*m*sc.atomic_mass)
             for m in masses)
u = sc.hbar*np.sqrt(omega2)/kT
quantum = (u/2)/np.tanh(u/2) - 1

print(f"temperature {temperature:.2f} K, solvent permittivity {eps_solvent:.1f}")
print(f"salt {molarity:.1f} mol/L, ion diameter {diameter:.2f} nm")
print(f"ion density, both signs: {density:.4f} nm^-3")
print(f"Bjerrum length: {lB:.4f} nm")
print(f"Debye length 1:1: {debye:.4f} nm = {10*debye:.3f} angstrom")
print(f"kD^2 1:1: {kD2:.3f} nm^-2; predicted S/k^2: {debye**2:.5f} nm^2")
print(f"box edge {box:.3f} nm, grid step {h:.4f} nm, {n_ions} ions")
print(f"number of boxes sampled: {n_boxes}")
print(f"uncharged ions: mean S = {mean_uncharged:.3f}")
print("free 1:1 and tethered ions, by shell of wave vectors:")
print("k (1/nm) | S free | S Debye-Huckel | A free | S tethered | A tethered")
for j in range(6):
    dh = k2_shell[j]/(k2_shell[j] + kD2)
    print(f"{np.sqrt(k2_shell[j]):.3f} | {s_free[j]:.4f} | {dh:.4f} | "
          f"{A_free[j]:.2f} | {s_bound[j]:.4f} | {A_bound[j]:.2f}")
print(f"free 1:1, q(k->0): {q_free:.3f} +- {err_free:.3f}")
print(f"  same, straight line through 4 shells: {q_free_alt:.3f}")
print(f"  shift between the two fits: {q_free_alt - q_free:+.3f}")
print(f"  measured S/k^2 at k->0: {q_free*debye**2:.4f} nm^2")
print(f"free 2:1 ions: {count21[0]} divalent, {count21[1]} monovalent")
print(f"  Debye length 2:1: {1/np.sqrt(kD2_21):.4f} nm")
print(f"  q(k->0): {q_21:.3f} +- {err_21:.3f}")
print(f"tethered pairs, longest bond {tether_length:.2f} nm")
print(f"  q(k->0) from S: {q_bound:.3f} +- {err_bound:.3f}")
print(f"  eps_ion from dipoles: {eps_ion:.3f} +- {eps_err:.3f}")
print(f"  1 - 1/eps_ion: {q_dipole:.3f}")
print(f"imposed wave: e*phi = {amplitude:.1f} kT, k = {np.sqrt(k2_shell[0]):.3f} 1/nm")
print(f"  external charge amplitude: {external:.4f} e/nm^3")
print(f"  induced charge amplitude: {induced.mean():.4f} e/nm^3")
print(f"  cancelled fraction: {ratio:.3f} +- {ratio_err:.3f}")
print(f"  q(k) from unforced fluctuations: {q1:.3f} +- {q1_err:.3f}")
print(f"second moment of Debye cloud: {debye_moment:.4f} nm^2")
print(f"rms radius sqrt(6)*Debye length: {np.sqrt(6)*debye:.3f} nm")
print(f"predicted S at wavelength 100 nm: {(2*np.pi*debye/100)**2:.3e}")
print(f"universal <|rho_k|^2>/(V k^2): {1/(4*np.pi*lB):.4f} nm^-1")
print(f"rough permittivity loss: {decrement:.0f} per mol/L")
print(f"  change of Debye length: {100*debye_change:.1f} %")
print(f"rough ion masses: {masses[0]:.0f} and {masses[1]:.0f} u")
print(f"  hbar*omega_p/kT (vacuum bound): {u:.3f}")
print(f"  quantum increase of S (ions only, upper bound): {100*quantum:.2f} %")
print("verified")
```

Output:

```
temperature 298.15 K, solvent permittivity 78.4
salt 1.0 mol/L, ion diameter 0.40 nm
ion density, both signs: 1.2044 nm^-3
Bjerrum length: 0.7149 nm
Debye length 1:1: 0.3040 nm = 3.040 angstrom
kD^2 1:1: 10.820 nm^-2; predicted S/k^2: 0.09242 nm^2
box edge 3.760 nm, grid step 0.0587 nm, 64 ions
number of boxes sampled: 160
uncharged ions: mean S = 1.001
free 1:1 and tethered ions, by shell of wave vectors:
k (1/nm) | S free | S Debye-Huckel | A free | S tethered | A tethered
1.671 | 0.2294 | 0.2052 | 0.49 | 0.0847 | 7.93
2.364 | 0.4103 | 0.3405 | 0.50 | 0.1715 | 3.89
2.895 | 0.5512 | 0.4364 | 0.52 | 0.2516 | 2.68
3.343 | 0.6604 | 0.5080 | 0.55 | 0.3402 | 1.97
3.737 | 0.7560 | 0.5635 | 0.55 | 0.4215 | 1.60
4.094 | 0.8201 | 0.6077 | 0.57 | 0.4988 | 1.36
free 1:1, q(k->0): 0.997 +- 0.009
  same, straight line through 4 shells: 1.027
  shift between the two fits: +0.030
  measured S/k^2 at k->0: 0.0922 nm^2
free 2:1 ions: 21 divalent, 42 monovalent
  Debye length 2:1: 0.2167 nm
  q(k->0): 1.028 +- 0.014
tethered pairs, longest bond 0.60 nm
  q(k->0) from S: 0.327 +- 0.005
  eps_ion from dipoles: 1.487 +- 0.005
  1 - 1/eps_ion: 0.327
imposed wave: e*phi = 0.8 kT, k = 1.671 1/nm
  external charge amplitude: 0.2487 e/nm^3
  induced charge amplitude: -0.2224 e/nm^3
  cancelled fraction: 0.894 +- 0.006
  q(k) from unforced fluctuations: 0.889 +- 0.005
second moment of Debye cloud: -0.5545 nm^2
rms radius sqrt(6)*Debye length: 0.745 nm
predicted S at wavelength 100 nm: 3.649e-04
universal <|rho_k|^2>/(V k^2): 0.1113 nm^-1
rough permittivity loss: 12 per mol/L
  change of Debye length: -8.0 %
rough ion masses: 23 and 35 u
  hbar*omega_p/kT (vacuum bound): 0.223
  quantum increase of S (ions only, upper bound): 0.41 %
verified
```
